# Planar Capacitance Error of a Coaxial Capacitor Film

Suppose the capacitance of a pillar capacitor is measured, its film thickness and mid-surface radius are known, and the permittivity is extracted with the parallel-plate formula. The answer is too low, even for a perfect film, because the plates are curved. If the permittivity is trusted instead and the thickness is extracted, the film appears too thick. For an 8 nm film at a mid-surface radius of 20 nm the apparent extra thickness is 0.11 nm. Putting the inner electrode's area into the same formula is far worse: the capacitance then comes out about 19 % too low. The derivation below gives the size and sign of the mid-surface error, strict limits on it, and the conditions under which it can be used as a correction.

## Geometry and conventions

Two ideal metal electrodes are coaxial circular cylinders of length $L$. The film between them has thickness $t$ and mid-surface radius $r$, the arithmetic mean of the electrode radii

$$a=r-\frac t2,\qquad b=r+\frac t2,\qquad 0<t<2r .$$

The film responds linearly, with a radial relative permittivity $\kappa$ that is the same everywhere. If the film is anisotropic, a principal axis is assumed to lie along the radius, so that a radial field produces a radial displacement. End effects are left out. Formulas are in Gaussian units, in which capacitance is a length and 1 cm corresponds to about 1.113 pF.

The planar estimate is $C_p$ and the true capacitance of this model is $C$. The overestimate is taken relative to the true value:

$$\delta=\frac{C_p}{C}-1 .$$

## The two capacitances

Put charge $Q$ on the inner electrode and $-Q$ on the outer one. By symmetry the field is radial and depends only on the distance $s$ from the axis. Gauss's law for a cylinder of radius $s$ inside the film reads

$$\kappa E(s)\,2\pi sL=4\pi Q
\quad\Rightarrow\quad E(s)=\frac{2Q}{\kappa L s}.$$

The voltage is the integral of this field from the inner to the outer electrode:

$$V=\int_a^b E\,ds=\frac{2Q}{\kappa L}\ln\frac ba,
\qquad
C=\frac QV=\frac{\kappa L}{2\ln(b/a)} .$$

A parallel-plate capacitor of area $A$ has $C=\kappa A/(4\pi t)$. With the mid-surface area $A=2\pi rL$,

$$C_p=\frac{\kappa\,2\pi rL}{4\pi t}=\frac{\kappa rL}{2t}.$$

In the ratio, $\kappa$ and $L$ cancel:

$$\frac{C_p}{C}=\frac rt\ln\frac ba. \tag{1}$$

The error is therefore purely geometric as long as $\kappa$ is uniform.

## Why the error is positive and of second order

Thin concentric shells of the film act as capacitors in series, so their inverse capacitances add. A shell of radius $s$ contributes in proportion to $1/s$. Since $\ln(b/a)=\int_a^b ds/s$, equation (1) is an average over the thickness:

$$\frac{C_p}{C}=\frac1t\int_a^b\frac rs\,ds=\left\langle\frac rs\right\rangle .$$

Write $s=r+u$, with $u$ running from $-t/2$ to $t/2$. The identity

$$\frac{r}{r+u}=1-\frac ur+\frac{u^2}{r(r+u)}$$

can be checked by multiplying both sides by $r(r+u)$: the right side becomes $r^2+ru-ru-u^2+u^2=r^2$. The linear term averages to zero because $r$ is the midpoint. Hence

$$\delta=\left\langle\frac{u^2}{r(r+u)}\right\rangle>0 .$$

The inner shells have too little area and the outer ones too much. To first order these errors cancel. What remains is positive because, in a series sum, the small inner shells cost more than the large outer shells give back. For a thin film $r+u$ may be replaced by $r$ in the denominator, and

$$\langle u^2\rangle=\frac1t\int_{-t/2}^{t/2}u^2\,du
=\frac1t\cdot\frac23\left(\frac t2\right)^3=\frac{t^2}{12},$$

so that

$$\boxed{\;\delta\simeq\frac{t^2}{12r^2}\;}$$

## Full series and strict bounds

Let $x=t/(2r)$, so that $0<x<1$, $a=r(1-x)$ and $b=r(1+x)$. The derivative of $\ln[(1+x)/(1-x)]$ is

$$\frac1{1+x}+\frac1{1-x}=\frac2{1-x^2}=2(1+x^2+x^4+\dots).$$

Integration from zero gives

$$\ln\frac ba=2\left(x+\frac{x^3}3+\frac{x^5}5+\dots\right).$$

Since $r/t=1/(2x)$, equation (1) becomes

$$\delta=\frac{x^2}3+\frac{x^4}5+\frac{x^6}7+\dots
=\frac{t^2}{12r^2}+\frac{t^4}{80r^4}+\dots \tag{2}$$

All terms are positive, so the first alone is a lower bound. For an upper bound, replace the coefficients $1/5,1/7,\dots$ by the larger value $1/3$ and sum the geometric series:

$$\delta<\frac13(x^2+x^4+\dots)=\frac{x^2}{3(1-x^2)} .$$

Because $r^2(1-x^2)=ab$ and $r^2x^2=t^2/4$, the two bounds are

$$\frac{t^2}{12r^2}<\delta<\frac{t^2}{12ab}. \tag{3}$$

They also limit the error of the leading term. From the upper bound, $1/\delta>12ab/t^2$, so the part of $\delta$ that the leading term misses, relative to $\delta$ itself, is less than

$$1-\frac{ab}{r^2}=\frac{t^2}{4r^2}.$$

The bounds and both coefficients in (2) were tested against a finite-difference solution of the radial field equation, which does not use the logarithm. The bounds held at the six values of $t/r$ tried, from 0.1 to 1.5.

| $t/r$ | $\delta$ (%) | $t^2/(12r^2)$ (%) |
|---|---|---|
| 0.1 | 0.0835 | 0.0833 |
| 0.4 | 1.37 | 1.33 |
| 0.8 | 5.9 | 5.3 |
| 1.2 | 15.5 | 12.0 |

In the limit $t\to2r$ the inner electrode shrinks to a line. The logarithm diverges and $\delta$ grows without limit, while the leading term stops at $1/3$. The simple correction is thus a thin-film result, and (1) should be used when the film is thick.

## Applying the correction

If both radii are known, use $C=\kappa L/[2\ln(b/a)]$ directly. If a planar value already exists, there are two natural ways to correct it, and they differ at the next order. Write $\tau=t/r$. Dividing by $1+\tau^2/12$ leaves a result that is too high, relative to $C$, by

$$\frac{1+\delta}{1+\tau^2/12}-1\simeq\frac{\tau^4}{80}.$$

Multiplying by $1-\tau^2/12$ instead gives

$$(1+\delta)\left(1-\frac{\tau^2}{12}\right)-1
\simeq\frac{\tau^4}{80}-\frac{\tau^4}{144}=\frac{\tau^4}{180}.$$

The second residual is smaller at this order, so for thin films the multiplying form

$$C\simeq C_p\left(1-\frac{t^2}{12r^2}\right)$$

is preferable.

For extraction from a given capacitance $C$, with the geometry held fixed, the planar formula returns

$$\kappa_{\rm planar}=\frac{2tC}{rL}=\frac{\kappa}{1+\delta}.$$

The permittivity is too low by the fraction $\delta/(1+\delta)$ of its true value. With $\kappa$ and $r$ held fixed instead, the extracted thickness is $\kappa rL/(2C)=t(1+\delta)$.

The choice of reference radius can matter more than the correction itself. A planar formula with reference radius $R$ gives $(R/r)(1+\delta)$ times the true capacitance.

- For the inner area, $R/r=1-x$. The relative error is $-x=-t/(2r)$ to leading order, which is first order in the thickness.
- For the geometric mean, $R/r=\sqrt{ab}/r=\sqrt{1-x^2}\simeq1-x^2/2$. The error is $x^2/3-x^2/2=-x^2/6=-t^2/(24r^2)$, half as large as for the mid-surface and of opposite sign.
- The radius $R=t/\ln(b/a)$ makes the planar formula exact in this model, as (1) shows.

## Worked example: a DRAM pillar with a TiO2 film

Take a rutile TiO2 film on a pillar with $t=8$ nm, $r=20$ nm, $L=1000$ nm and $\kappa=90$, at 0.5 V. These are rough values. The electrode radii are $a=16$ nm and $b=24$ nm, and $\ln(24/16)=0.405465$. Then

$$C=\frac{90\times1000\ \text{nm}}{2\times0.405465}
=1.1098\times10^5\ \text{nm}=0.011098\ \text{cm}=12.35\ \text{fF},$$

$$C_p=\frac{90\times20\times1000}{2\times8}\ \text{nm}
=1.125\times10^5\ \text{nm}=12.52\ \text{fF}.$$

The difference is 0.17 fF, and

$$\delta=\frac{20}{8}\times0.405465-1=1.37\,\% .$$

The leading term is $64/(12\times400)=1.33\,\%$, and the upper bound is $64/(12\times384)=1.39\,\%$. The exact reference radius is $8/0.405465=19.73$ nm, slightly inside the mid-surface. With the inner area, the planar result would be $(16/8)\times0.405465=0.811$ of the true value, which is the 19 % error quoted at the start.

The apparent extra thickness is $\delta t=0.11$ nm. An error of 0.27 nm in the mid-surface radius would also be as large as the correction. The correction is therefore useful only if the thickness is known to about an ångström or better and the radius to better than about 0.3 nm, or if devices of different, well-known mid-surface radii but the same film thickness are compared, so that a common thickness error nearly cancels in the capacitance ratios. If only the pillar radii are known, the thickness error also enters $r=a+t/2$: for $r=20$ and 40 nm, an error of 0.5 nm shifts the ratio by 0.5 %, against a curvature signal of 1.0 %.

The local field needs separate care. At the inner electrode

$$E(a)=\frac{V}{a\ln(b/a)}=\frac{0.5\ \text{V}}{16\ \text{nm}\times0.405465}=0.77\ \text{MV/cm},$$

while the planar field is $V/t=0.625$ MV/cm. Their ratio is $t/[a\ln(b/a)]=1/[(1-x)(1+\delta)]\simeq1+t/(2r)$. The peak field thus has a first-order curvature error although the capacitance does not, and the planar value should not be used for a breakdown margin. Against a rough breakdown field of 2 MV/cm, the inner field uses a share of 0.39 if the electrodes are ideal. Electrode screening, treated below, lowers the field in the film at the same voltage.

## When the film is not uniform

Let $\kappa$ depend on $s$. Gauss's law still fixes $\kappa(s)E(s)=2Q/(Ls)$, so

$$V=\frac{2Q}{L}\int_a^b\frac{ds}{s\,\kappa(s)} .$$

The fair planar comparison is the same sequence of layers laid flat with area $2\pi rL$, whose voltage is $(2Q/Lr)\int ds/\kappa$. At equal charge the capacitance ratio is the inverse voltage ratio:

$$\frac{C_p}{C}=\frac{r\int_a^b ds/(s\kappa)}{\int_a^b ds/\kappa}
=\left\langle\frac rs\right\rangle_{1/\kappa}
\simeq1-\frac{\langle u\rangle_{1/\kappa}}r+\frac{\langle u^2\rangle_{1/\kappa}}{r^2}. \tag{4}$$

The averages are now weighted by $1/\kappa$, and the linear term need not vanish.

Rutile shows how much this can matter, because its permittivity is roughly 90 across the $c$ axis and 170 along it. As a deliberately strong case, let the inner half of the film have radial permittivity $\kappa_1$ and the outer half $\kappa_2$. The halves have mean positions $-t/4$ and $+t/4$, so

$$\langle u\rangle_{1/\kappa}=\frac t4\,\frac{1/\kappa_2-1/\kappa_1}{1/\kappa_1+1/\kappa_2}
=\frac t4\,\frac{\kappa_1-\kappa_2}{\kappa_1+\kappa_2}.$$

In each half $\langle u^2\rangle=t^2/12$, as before. With $\kappa_1=90$ and $\kappa_2=170$, the linear term is $+\tfrac{8}{4}\cdot\tfrac{80}{260}\cdot\tfrac1{20}=+3.1\,\%$. Added to 1.3 %, it gives 4.4 %; the full integral gives 4.5 %. With the halves exchanged the linear term changes sign, and the full result is $-1.8\,\%$: the planar formula now underestimates. The factor $t^2/(12r^2)$ must not be applied to a graded film without checking the linear term in (4).

## Electrode screening

A real metal screens the field over a short length $\lambda$ instead of at its surface. Take linear screening with permittivity 1 inside the metal. For $\lambda\ll a$, the field in each electrode starts at the surface value of the displacement, $2Q/(Ls)$, and decays as $e^{-y/\lambda}$ with depth $y$. Its integral is $2Q\lambda/(Ls)$. The two electrodes are in series with the film, so

$$V=\frac{2Q}{L}\left[\frac{\ln(b/a)}{\kappa}+\frac\lambda a+\frac\lambda b\right].$$

For a rough $\lambda=0.05$ nm, the film term is $0.405465/90=0.00451$ and the electrode terms add up to $0.00313+0.00208=0.00521$. In this simple model the electrodes take more than half of the voltage, and the capacitance falls by 54 %, to 5.7 fF. A length of 0.05 nm has this effect because it is multiplied by $\kappa$ in comparison with the film: $2\kappa\lambda=9$ nm against $t=8$ nm.

Laid flat at radius $r$, the same stack has the bracket $(t/\kappa+2\lambda)/r$. For the screening part alone the planar excess is

$$\frac r2\left(\frac1a+\frac1b\right)-1=\frac{r^2}{ab}-1=\frac{400}{384}-1=4.2\,\%,$$

where $a+b=2r$ was used. It exceeds the film's 1.37 % because all of this voltage drops at the two extreme radii, where $u^2=t^2/4$ instead of the average $t^2/12$. For the whole stack the overestimate becomes about 2.9 %, about twice the uniform-film value. (The bracket above gives 2.85 %; the neglected terms of relative order $\lambda/(2a)$ and $\lambda/(2b)$ raise this to 2.88 %.) This result assumes the same $\lambda$ at both electrodes. Unequal lengths weight the two radii differently and restore the linear term of (4): 0.06 nm inside and 0.04 nm outside gives $+5.1\,\%$, while 0.03 nm inside and 0.07 nm outside gives $-1.6\,\%$.

If $\kappa$ was obtained by fitting thin capacitors with a single uniform layer, part of the screening is already contained in it and must not be counted again.

## Off-centre pillars and closed ends

Let the inner cylinder be displaced by $d$, with $d<t$. The field is then no longer purely radial, so the film is taken as isotropic and uniform in this section. Consider two parallel line charges, $q$ and $-q$ per unit length, at $(c,0)$ and $(-c,0)$. At distances $\rho_+$ and $\rho_-$ from them the potential is $(2q/\kappa)\eta$, with $\eta=\ln(\rho_-/\rho_+)$. Setting $\rho_-^2=e^{2\eta}\rho_+^2$ and collecting terms gives

$$(X-c\coth\eta)^2+Y^2=\frac{c^2}{\sinh^2\eta}.$$

The equipotentials are circles, so two of them can serve as the electrodes: $a=c/\sinh\eta_1$, $b=c/\sinh\eta_2$ and $d=c(\coth\eta_2-\coth\eta_1)$. Since $1/\sinh^2\eta-\coth^2\eta=-1$,

$$\frac{a^2+b^2-d^2}{2ab}
=\sinh\eta_1\sinh\eta_2\,(\coth\eta_1\coth\eta_2-1)
=\cosh(\eta_1-\eta_2).$$

The potential difference is $(2q/\kappa)(\eta_1-\eta_2)$, and therefore

$$C=\frac{\kappa L}{2\,\operatorname{arcosh}\!\left[(a^2+b^2-d^2)/(2ab)\right]}.$$

Displacement reduces the argument and raises $C$. A shift of 1 nm in the example raises it by 0.8 % and reduces the planar overestimate from 1.37 % to 0.58 %. A separate two-dimensional solution of Laplace's equation for this shift agreed with the formula.

If the capacitor also has a closed flat bottom with the same film, a disc of radius $r$ adds roughly the fraction $\pi r^2/(2\pi rL)=r/(2L)=1.0\,\%$. This estimate leaves out the details of the corner. Both effects are comparable with the curvature correction, so correcting for curvature alone need not improve the agreement with a measured device.

## Leakage and temperature

Leakage removes stored charge without changing the geometric ratio. Image forces lower the barrier at the inner electrode by $\sqrt{e^3E(a)/\kappa_{\rm opt}}$. With a rough optical permittivity of 6.5 this is 0.13 eV. For a rough barrier of 1.1 eV at 360 K, thermionic emission with the free-electron prefactor then gives $4\times10^{-7}$ A/cm². Over the inner area, $2\pi aL=1.0\times10^{-9}$ cm², and 64 ms, it removes about 0.4 % of the stored charge, for ideal electrodes and with the inner electrode negative. The current depends exponentially on the barrier, so this is an order of magnitude at best. The thermionic exponent is 31, against 75 for direct tunnelling with the free-electron mass, so direct tunnelling from near the Fermi level is negligible for that mass. The tunnelling exponent scales as the square root of the mass and falls to the thermionic value near 0.2 electron masses; for lighter carriers direct tunnelling dominates. Two contributions are not included: conduction through defects, and tunnelling of thermally excited electrons just below the top of the barrier. The second can be as large as the thermionic current, and larger if the tunnelling mass is small.

A rough permittivity drift of $-10^{-3}$ per kelvin lowers $C$ by 6 % over 60 K if the electrodes are ideal. If the drift is also uniform through the film, $\delta$ is then unchanged. With screening, the electrode terms do not depend on the film's permittivity, so $C$ changes less and the overestimate shifts slightly.

## Comparison with real cells

Rutile TiO2 has been studied as a DRAM dielectric, and a capacitance near 10 fF, a film of several nanometres and a height near a micrometre are of the right size for a DRAM cell. The outer film diameter of 48 nm is generous for densely packed cells. Halving $r$ to 10 nm at the same thickness gives $t/r=0.8$ and an overestimate of 5.9 %, so curvature matters more there. The assumption of ideal electrodes can matter far more than curvature: in the screening model above, dropping it lowers $C$ by 54 % and, for equal screening lengths at the two electrodes, raises the overestimate to about 2.9 %; unequal lengths can enlarge the error or reverse its sign. Grading of the film can change the sign of the error. A field-dependent permittivity would also produce grading, since the field differs by the factor $b/a=1.5$ across the film; that effect has not been estimated. The remaining digits are in the numerical output below.

## Calculated quantities

```
COEFFICIENTS FROM THE SOLVED FIELD
of t^2/r^2, mid-surface area: 0.083333 (1/12 = 0.083333)
of t^4/r^4, mid-surface area: 0.01249 (1/80 = 0.01250)
of t/r, inner area: -0.4998
of t^2/r^2, geometric-mean radius: -0.04167
OVERESTIMATE AGAINST t/r (percent): full, leading, upper bound
t/r = 0.1: 0.0835, 0.0833, 0.0835
t/r = 0.2: 0.3353, 0.3333, 0.3367
t/r = 0.4: 1.3663, 1.3333, 1.3889
t/r = 0.8: 5.9122, 5.3333, 6.3492
t/r = 1.2: 15.5245, 12.0000, 18.7500
EXAMPLE (rough TiO2 DRAM pillar values)
t = 8 nm, r = 20 nm, L = 1000 nm, kappa = 90
a = 16 nm, b = 24 nm, ln(b/a) = 0.405465
true capacitance: 12.3486 fF = 0.011098 cm
planar capacitance: 12.5173 fF
difference: 0.1687 fF
overestimate relative to true C: 1.3663 %
leading term: 1.3333 %
with next term: 1.3653 %
upper bound: 1.3889 %
relative to planar C: 1.3479 %
exact effective radius t/ln(b/a): 19.7304 nm
thickness error of equal size: 0.109 nm
NEGLECTED EFFECTS (rough inputs)
screening length per electrode: 0.05 nm
C with screening: 5.73 fF (-53.6 %)
overestimate with screening: 2.85 %
excess of the screening part alone: 4.17 %
kappa along the rutile c axis: 170
overestimate, low kappa in inner half: 4.51 %
overestimate, low kappa in outer half: -1.77 %
pillar off centre by 1 nm: C up 0.78 %
overestimate for that pillar: 0.58 %
closed flat bottom, estimate: C up 1.0 %
voltage: 0.5 V; planar field: 0.625 MV/cm
field at inner electrode: 0.771 MV/cm
rough breakdown field: 2 MV/cm; share used: 0.39
leakage inputs: 360 K, barrier 1.1 eV, optical kappa 6.5
barrier lowering: 0.131 eV
thermionic current density: 4.2e-07 A/cm2
charge lost in 64 ms: 0.44 %
thermionic exponent: 31.2
tunnelling exponent (mass 1 m_e): 74.5
kappa drift at -1e-03 per K over 60 K: -6 %
```
